# Indium Segregation Conserves a Quantum Well's Content but Shifts Its Centroid: a program that tests the result

```python
# Result under test: if a constant fraction R of the indium in the top layer
# exchanges with gallium of the next arriving layer, and nothing desorbs, then
#   total indium is conserved, and for a thick cap the indium centroid moves
#   towards the surface by R/(1-R) layers.
# Symbols: x0 supplied indium fraction, N well layers, M cap layers,
#   top coverage = indium fraction of the top layer before the next one arrives,
#   d0 = thickness of one GaAs (001) cation layer (one monolayer, ML).
import numpy as np
from scipy import constants


def rectangular_supply(x0, N, M):
    return np.concatenate([np.full(N, float(x0)), np.zeros(M)])


def grow(supply, R, desorbed=0.0):
    """Layer-by-layer exchange; R is a number or a function of top coverage.
    Exchanges stop when the arriving layer has no gallium left.
    Returns final layer contents, number of lifts, largest top coverage."""
    layers = np.array(supply, dtype=float)
    lifts, largest = 0.0, 0.0
    for n in range(len(layers)):
        if n > 0:
            top = layers[n - 1]
            fraction = R(top) if callable(R) else R
            moved = min(fraction * top, 1.0 - supply[n])
            layers[n - 1] -= moved
            layers[n] += moved
            lifts += moved
        largest = max(largest, layers[n])
        layers[n] *= 1.0 - desorbed
    return layers, lifts, largest


def centroid(content):
    index = np.arange(1, len(content) + 1)
    return np.sum(index * content) / np.sum(content)


def variance(content):
    index = np.arange(1, len(content) + 1)
    return np.sum((index - centroid(content))**2 * content) / np.sum(content)


def shift_of(supply, R, desorbed=0.0):
    return centroid(grow(supply, R, desorbed)[0]) - centroid(supply)


def finite_cap_shift(R, N, M):
    left_on_top = R**M * (1 - R**N) / (N * (1 - R))
    return R / (1 - R) * (1 - left_on_top)


# Closed forms against bookkeeping, including very thin caps
for R_test in (0.3, 0.6, 0.85):
    for N_test in (1, 12):
        for M_test in (0, 3, 40):
            supply = rectangular_supply(0.1, N_test, M_test)
            content, lifts, largest = grow(supply, R_test)
            assert largest < 1
            assert abs(content.sum() - 0.1 * N_test) < 1e-12
            n = np.arange(1, len(supply) + 1)
            formula = np.where(n <= N_test, 0.1 * (1 - R_test**n),
                               0.1 * (1 - R_test**N_test)
                               * R_test**(n - float(N_test)))
            assert np.allclose(content[:-1], formula[:-1], atol=1e-13)
            found = centroid(content) - centroid(supply)
            assert abs(found - finite_cap_shift(R_test, N_test, M_test)) < 1e-10

# Worked example: rough typical values for InGaAs/GaAs grown near 500 C
x0, N, M, R = 0.15, 25, 100, 0.80
a_GaAs, a_InAs = 0.5653, 0.6058            # nm, rough
C11_GaAs, C12_GaAs = 119.0, 54.0          # GPa, rough
C11_InAs, C12_InAs = 83.0, 45.0           # GPa, rough
barrier, prefactor, growth_rate = 2.5, 1e13, 1.0   # eV, 1/s, ML/s
d0 = a_GaAs / 2
ideal = R / (1 - R)
supply = rectangular_supply(x0, N, M)
content, lifts, largest = grow(supply, R)
shift = centroid(content) - centroid(supply)
assert abs(shift - ideal) < 1e-7
assert abs(variance(content) - variance(supply) - R / (1 - R)**2) < 1e-5

# The shift does not depend on the shape of the supply
rng = np.random.default_rng(7)
irregular = np.concatenate([rng.uniform(0, 0.1, 30), np.zeros(150)])
irregular_shift = shift_of(irregular, R)
assert abs(irregular_shift - ideal) < 1e-9

# Random lattice with labelled indium atoms (0 = gallium, k = supplied in layer k)
sites = 100000
old = None
random_profile, rises = [], []
for layer in range(1, N + M + 1):
    new = np.zeros(sites, dtype=int)
    if layer <= N:
        new[:int(round(x0 * sites))] = layer
    if old is not None:
        indium = np.flatnonzero(old)
        movers = indium[rng.random(len(indium)) < R]
        gallium = np.flatnonzero(new == 0)
        assert len(gallium) >= len(movers)
        new[gallium[:len(movers)]] = old[movers]
        old[movers] = 0
        frozen = old[old > 0]
        random_profile.append(len(frozen) / sites)
        rises.append(layer - 1 - frozen)
    old = new
frozen = old[old > 0]
random_profile.append(len(frozen) / sites)
rises.append(N + M - frozen)
rises = np.concatenate(rises)
assert len(rises) == int(round(N * x0 * sites))
standard_error = rises.std() / np.sqrt(len(rises))
assert abs(rises.mean() - ideal) < 5 * standard_error
assert abs(rises.var() - R / (1 - R)**2) < 0.5   # about five standard errors
assert np.max(np.abs(np.array(random_profile) - content)) < 0.008

# Coherent strain: thickness linear in composition leaves the shift at d0*R/(1-R)
misfit = (a_InAs - a_GaAs) / a_GaAs
kappa = misfit * (1 + 2 * C12_GaAs / C11_GaAs)


def linear_thickness(x):
    return d0 * (1 + kappa * x)


def elastic_thickness(x):
    C11 = C11_GaAs + x * (C11_InAs - C11_GaAs)
    C12 = C12_GaAs + x * (C12_InAs - C12_GaAs)
    return d0 * (1 + misfit * x * (1 + 2 * C12 / C11))


def centroid_nm(x, thickness):
    t = thickness(x)
    middle = np.cumsum(t) - t / 2
    return np.sum(x * middle) / np.sum(x)


nominal_nm = centroid_nm(supply, linear_thickness)
final_nm = centroid_nm(content, linear_thickness)
dilation_push = nominal_nm - d0 * (centroid(supply) - 0.5)
assert abs(final_nm - nominal_nm - d0 * ideal) < 1e-7
assert abs(dilation_push - d0 * kappa * N * x0 / 2) < 1e-10
elastic_shift = (centroid_nm(content, elastic_thickness)
                 - centroid_nm(supply, elastic_thickness))

# Gallium exhaustion: constant R works below the threshold and fails above it
x0_limit = (1 - R) / (1 - R**N)
below = rectangular_supply(0.99 * x0_limit, N, M)
above = rectangular_supply(1.05 * x0_limit, N, M)
assert abs(shift_of(below, R) - ideal) < 1e-7
assert shift_of(above, R) < ideal - 1e-3
rich = rectangular_supply(0.30, N, M)
rich_content, rich_lifts, rich_top = grow(rich, R)
rich_shift = centroid(rich_content) - centroid(rich)
assert abs(rich_content.sum() - rich.sum()) < 1e-10


# Trial law: R falls linearly with top coverage, by 0.05 at full coverage
def falling_R(top):
    return R - 0.05 * top


varied, varied_lifts, varied_top = grow(supply, falling_R)
varied_shift = centroid(varied) - centroid(supply)
assert abs(varied.sum() - supply.sum()) < 1e-12
assert abs(varied_shift - varied_lifts / supply.sum()) < 1e-10
assert varied_shift < ideal - 1e-3

# Desorption from the top layer during one layer period
desorption = []
for celsius in (500.0, 600.0):
    kT = constants.k * (celsius + constants.zero_Celsius) / constants.e
    rate = prefactor * np.exp(-barrier / kT)
    delta = 1 - np.exp(-rate / growth_rate)
    remaining = grow(supply, R, delta)[0]
    kept = remaining.sum() / supply.sum()
    kept_shift = centroid(remaining) - centroid(supply)
    q = R * (1 - delta)
    assert abs(kept - (1 - delta) * (1 - R) / (1 - q)) < 1e-7
    assert abs(kept_shift - q / (1 - q)) < 1e-6
    desorption.append((celsius, delta, kept, kept_shift))

print(f"supplied indium fraction x0 = {x0:.2f}, segregation fraction R = {R:.2f}")
print(f"well N = {N} layers, cap M = {M} layers")
print(f"GaAs layer thickness d0 = {d0:.5f} nm; nominal well N*d0 = {N*d0:.3f} nm")
for n in (1, 5, 10, 25, 26, 30, 40, 50):
    print(f"indium fraction in layer {n:2d} = {content[n-1]:.5f}")
print(f"supplied total = {supply.sum():.6f} ML, final total = {content.sum():.6f} ML")
print(f"indium finally outside the nominal well = {100*content[N:].sum()/content.sum():.2f} %")
print(f"largest top-layer coverage = {largest:.4f}")
print(f"centroid: supplied {centroid(supply):.4f}, final {centroid(content):.4f} (layer number)")
print(f"centroid shift = {shift:.6f} ML; R/(1-R) = {ideal:.6f} ML")
print(f"centroid shift = {shift*d0:.4f} nm = {10*shift*d0:.3f} angstrom")
print(f"lifts per indium atom = {lifts/supply.sum():.6f}")
print(f"decay length = {-1/np.log(R):.4f} ML = {-d0/np.log(R):.4f} nm")
print(f"variance: supplied {variance(supply):.3f}, final {variance(content):.3f} ML^2")
print(f"rms width: supplied {variance(supply)**0.5:.3f}, final {variance(content)**0.5:.3f} ML")
print(f"irregular supply: shift = {irregular_shift:.6f} ML")
print(f"random lattice: {len(rises)} indium atoms on {sites} sites per layer")
print(f"random lattice: mean rise = {rises.mean():.4f} +- {standard_error:.4f} ML")
print(f"random lattice: variance of rise = {rises.var():.3f} ML^2")
for cap in (5, 10, 20):
    thin = rectangular_supply(x0, N, cap)
    thin_content = grow(thin, R)[0]
    top_share = 100 * thin_content[-1] / thin_content.sum()
    print(f"cap {cap:2d} layers: shift = {shift_of(thin, R):.4f} ML, top layer holds {top_share:.3f} %")
print(f"rough lattice constants: GaAs {a_GaAs:.4f} nm, InAs {a_InAs:.4f} nm")
print(f"rough C11, C12: GaAs {C11_GaAs:.0f}, {C12_GaAs:.0f} GPa; InAs {C11_InAs:.0f}, {C12_InAs:.0f} GPa")
print(f"layer dilation coefficient kappa = {kappa:.4f}")
print(f"strained centroid height: supplied {nominal_nm:.4f} nm, final {final_nm:.4f} nm")
print(f"dilation raises both centroids by {dilation_push:.4f} nm")
print(f"shift change from composition-dependent elasticity = {1e3*(elastic_shift-d0*ideal):.4f} pm")
for R_other in (0.78, 0.82):
    print(f"R = {R_other:.2f}: shift = {shift_of(supply, R_other):.4f} ML")
print(f"R falling by 0.05 at full coverage: total = {varied.sum():.6f} ML, shift = {varied_shift:.4f} ML")
print(f"largest x0 with enough gallium = {x0_limit:.4f}")
print(f"x0 = 0.30, exchanges blocked: total = {rich_content.sum():.4f} ML, shift = {rich_shift:.4f} ML")
print(f"rough desorption barrier = {barrier:.2f} eV, prefactor = {prefactor:.1e} 1/s")
print(f"growth rate = {growth_rate:.1f} ML/s")
for celsius, delta, kept, kept_shift in desorption:
    print(f"{celsius:.0f} C: top-layer indium desorbed per layer period = {100*delta:.4f} %")
    print(f"{celsius:.0f} C: indium kept = {100*kept:.3f} %, shift = {kept_shift:.4f} ML")
print("every check passed")
```

It prints:

```
supplied indium fraction x0 = 0.15, segregation fraction R = 0.80
well N = 25 layers, cap M = 100 layers
GaAs layer thickness d0 = 0.28265 nm; nominal well N*d0 = 7.066 nm
indium fraction in layer  1 = 0.03000
indium fraction in layer  5 = 0.10085
indium fraction in layer 10 = 0.13389
indium fraction in layer 25 = 0.14943
indium fraction in layer 26 = 0.11955
indium fraction in layer 30 = 0.04897
indium fraction in layer 40 = 0.00526
indium fraction in layer 50 = 0.00056
supplied total = 3.750000 ML, final total = 3.750000 ML
indium finally outside the nominal well = 15.94 %
largest top-layer coverage = 0.7472
centroid: supplied 13.0000, final 17.0000 (layer number)
centroid shift = 4.000000 ML; R/(1-R) = 4.000000 ML
centroid shift = 1.1306 nm = 11.306 angstrom
lifts per indium atom = 4.000000
decay length = 4.4814 ML = 1.2667 nm
variance: supplied 52.000, final 72.000 ML^2
rms width: supplied 7.211, final 8.485 ML
irregular supply: shift = 4.000000 ML
random lattice: 375000 indium atoms on 100000 sites per layer
random lattice: mean rise = 4.0136 +- 0.0073 ML
random lattice: variance of rise = 20.049 ML^2
cap  5 layers: shift = 3.7388 ML, top layer holds 6.529 %
cap 10 layers: shift = 3.9144 ML, top layer holds 2.139 %
cap 20 layers: shift = 3.9908 ML, top layer holds 0.230 %
rough lattice constants: GaAs 0.5653 nm, InAs 0.6058 nm
rough C11, C12: GaAs 119, 54 GPa; InAs 83, 45 GPa
layer dilation coefficient kappa = 0.1367
strained centroid height: supplied 3.6056 nm, final 4.7362 nm
dilation raises both centroids by 0.0724 nm
shift change from composition-dependent elasticity = -0.1224 pm
R = 0.78: shift = 3.5455 ML
R = 0.82: shift = 4.5556 ML
R falling by 0.05 at full coverage: total = 3.750000 ML, shift = 3.3954 ML
largest x0 with enough gallium = 0.2008
x0 = 0.30, exchanges blocked: total = 7.5000 ML, shift = 2.6610 ML
rough desorption barrier = 2.50 eV, prefactor = 1.0e+13 1/s
growth rate = 1.0 ML/s
500 C: top-layer indium desorbed per layer period = 0.0505 %
500 C: indium kept = 99.748 %, shift = 3.9899 ML
600 C: top-layer indium desorbed per layer period = 3.6482 %
600 C: indium kept = 84.082 %, shift = 3.3633 ML
every check passed
```
